# Joule heating and the harmonics of a Hall voltage: verification in Python

```python
# Result under test: with current I0 sin(wt), Joule heating of a Hall
# resistance gives odd voltage harmonics only (first and third if R is linear
# in temperature), while a heat-driven Nernst voltage gives dc and 2w parts.
# Theta: mean temperature rise; alpha: relative Hall-resistance slope;
# a_n, b_n: peak coefficients of sin(nwt), cos(nwt); tau: thermal time.
# m: magnetization direction; x along current, y across bar, z film normal.
# Material parameters are rough typical values for a Pt/Co Hall bar.
import numpy as np
from scipy.constants import mu_0, pi
from scipy.integrate import quad
from scipy.linalg import solve_banded

N = 1000
phase = 2 * pi * np.arange(N) / N


def harmonic(signal, n):
    """Coefficients (a_n, b_n) by projection over one period."""
    return np.array([2 * np.mean(signal * np.sin(n * phase)),
                     2 * np.mean(signal * np.cos(n * phase))])


def settled_temperature(w_tau, joule, feedback=0.0, peltier=0.0):
    """RK4 solution of w_tau dT/dphase = power - T, last of 12 periods."""
    def rate(x, temp):
        s = np.sin(x)
        power = 2 * joule * s * s * (1 + feedback * temp) + peltier * s
        return (power - temp) / w_tau
    h, temp = 2 * pi / N, 0.0
    record = np.zeros(N)
    for period in range(12):
        for k in range(N):
            record[k] = temp
            x = k * h
            k1 = rate(x, temp)
            k2 = rate(x + h / 2, temp + h * k1 / 2)
            k3 = rate(x + h / 2, temp + h * k2 / 2)
            k4 = rate(x + h, temp + h * k3)
            temp += h * (k1 + 2 * k2 + 2 * k3 + k4) / 6
    return record


# Linear resistance with thermal lag, in units of I0*R0
w_tau, test_theta, test_alpha = 0.5, 0.4, 0.3
lagged = settled_temperature(w_tau, test_theta)
v_lag = np.sin(phase) * (1 + test_alpha * lagged)
gain = 1 / np.sqrt(1 + (2 * w_tau)**2)
lag = np.arctan(2 * w_tau)
q = test_alpha * test_theta
want1 = [1 + q + q * gain * np.cos(lag) / 2, -q * gain * np.sin(lag) / 2]
want3 = [-q * gain * np.cos(lag) / 2, q * gain * np.sin(lag) / 2]
assert np.allclose(harmonic(v_lag, 1), want1, atol=1e-8)
assert np.allclose(harmonic(v_lag, 3), want3, atol=1e-8)
lag_second = np.hypot(*harmonic(v_lag, 2))
assert lag_second < 1e-9

# Nonlinear resistance and heating feedback: still odd harmonics only
hot = settled_temperature(w_tau, 0.5, feedback=0.3)
v_nonlinear = np.sin(phase) * np.exp(-hot)
nonlinear = [np.hypot(*harmonic(v_nonlinear, n)) for n in range(1, 7)]
assert max(nonlinear[1], nonlinear[3], nonlinear[5]) < 1e-9
assert nonlinear[4] > 1e-3

# Heating odd in current breaks the half-period symmetry
odd_heat = settled_temperature(w_tau, 0.0, peltier=0.2)
v_odd = np.sin(phase) * (1 + test_alpha * odd_heat)
peltier_second = np.hypot(*harmonic(v_odd, 2))
want = test_alpha * 0.2 / (2 * np.sqrt(1 + w_tau**2))
assert abs(peltier_second - want) < 1e-8

# Worked Hall bar, SI units internally
I0, freq = 3e-3, 100.0
width, length = 5e-6, 50e-6
t_co, t_pt, d_ox = 1e-9, 5e-9, 300e-9
t_film = t_co + t_pt
rho = 3e-7
k_film, k_ox, k_si = 20.0, 1.4, 150.0
c_ox, c_si = 1.6e6, 1.66e6
alpha, film_slope = -1e-3, 1e-3
R_A, tilt = 0.5, np.radians(60)
S_N, B_DL, B_hold = 0.5e-6, 3e-3, 2.0
R0 = R_A * np.cos(tilt)
j0 = I0 / (width * t_film)
heat_density = rho * j0**2 / 2
flux = heat_density * t_film
power = flux * width * length
rise_ox = flux * d_ox / k_ox
ha, hb = width / 2, length / 2
spread = ha * np.arcsinh(hb / ha) + hb * np.arcsinh(ha / hb)
rise_si = 2 * flux * spread / (pi * k_si)
Theta = rise_ox + rise_si
gradient = heat_density * (t_pt + t_co / 2) / k_film
shunt = t_co / t_film
nernst_unit = S_N * gradient * width * shunt
V_N = nernst_unit * np.sin(tilt)

# Silicon spreading: integrate the point-source temperature in polar form
corner = np.arctan2(hb, ha)
reach = (quad(lambda u: ha / np.cos(u), 0, corner)[0]
         + quad(lambda u: hb / np.sin(u), corner, pi / 2)[0])
assert abs(4 * reach * flux / (2 * pi * k_si) / rise_si - 1) < 1e-8

# Layered heat conduction: oxide, Co, Pt; cold base and insulated top
dz = 1e-10
n_ox, n_co, n_pt = [round(d / dz) for d in (d_ox, t_co, t_pt)]
kappa = np.r_[np.full(n_ox, k_ox), np.full(n_co + n_pt, k_film)]
links = 2 * kappa[:-1] * kappa[1:] / (kappa[:-1] + kappa[1:]) / dz
band = np.zeros((3, len(kappa)))
band[0, 1:] = -links
band[2, :-1] = -links
band[1, :-1] += links
band[1, 1:] += links
band[1, 0] += 2 * kappa[0] / dz
source = np.r_[np.zeros(n_ox), np.full(n_co + n_pt, heat_density * dz)]
profile = solve_banded((1, 1), band, source)
co = profile[n_ox:n_ox + n_co]
gradient_grid = (co[-1] - co[0]) / ((n_co - 1) * dz)
assert abs(gradient_grid / gradient - 1) < 1e-4
# The small temperature drop inside Co sets this tolerance
assert abs(co.mean() / rise_ox - 1) < 1e-3

# Shunting: Co source with internal resistance, loaded by the Pt layer
r_co, r_pt = rho / t_co, rho / t_pt
loaded = np.linalg.solve([[1, r_co], [1, -r_pt]], [1, 0])[0]
assert abs(loaded - shunt) < 1e-12


def hall_voltage(field, scale=1.0, slope=alpha, nernst=nernst_unit,
                 torque=B_DL):
    """Hall voltage with m solved parallel to its total effective field."""
    s = scale * np.sin(phase)
    axis = np.array([np.sin(tilt), 0.0, np.cos(tilt)])
    applied = np.tile(field * axis, (N, 1))
    m = applied / abs(field)
    for _ in range(30):
        total = applied + torque * s[:, None] * np.cross(m, [0., 1., 0.])
        m = total / np.linalg.norm(total, axis=1)[:, None]
    delta_t = 2 * Theta * s**2
    ohmic = I0 * s * R_A * m[:, 2] * (1 + slope * delta_t)
    return ohmic + 2 * nernst * m[:, 0] * s**2


V0 = I0 * R0
first_shift = 1.5 * V0 * alpha * Theta
third = -V0 * alpha * Theta / 2
torque_second = I0 * R_A * np.sin(tilt) * B_DL / (2 * B_hold)
only_resistance = hall_voltage(B_hold, nernst=0, torque=0)
assert abs(harmonic(only_resistance, 1)[0] - V0 - first_shift) < 1e-12
assert abs(harmonic(only_resistance, 3)[0] - third) < 1e-12
assert np.hypot(*harmonic(only_resistance, 2)) < 1e-15
only_nernst = hall_voltage(B_hold, slope=0, torque=0)
assert abs(harmonic(only_nernst, 2)[1] + V_N) < 1e-14
assert abs(np.mean(only_nernst) - V_N) < 1e-14
only_torque = hall_voltage(B_hold, slope=0, nernst=0)
assert abs(harmonic(only_torque, 2)[1] / -torque_second - 1) < 1e-5
heated_torque = hall_voltage(B_hold, nernst=0)
torque_ratio = harmonic(heated_torque, 2)[1] / harmonic(only_torque, 2)[1]
assert abs(torque_ratio - (1 + 2 * alpha * Theta)) < 1e-5

full = hall_voltage(B_hold)
full2, full3 = harmonic(full, 2)[1], harmonic(full, 3)[0]
# Second-order magnetization tilt adds a small third harmonic
assert abs(full3 / third - 1) < 1e-3
reverse2 = harmonic(hall_voltage(-B_hold), 2)[1]
assert abs(reverse2 / full2 + 1) < 1e-8
double = hall_voltage(B_hold, scale=2)
ratio2 = harmonic(double, 2)[1] / full2
ratio3 = harmonic(double, 3)[0] / full3
# Heating of the torque signal slightly alters exact quadratic scaling
assert abs(ratio2 / 4 - 1) < 0.02
assert abs(ratio3 / 8 - 1) < 1e-3
fields = np.array([1.0, 2.0, 4.0])
sweep = np.array([harmonic(hall_voltage(b), 2)[1] for b in fields])
slope_fit, intercept = np.polyfit(1 / fields, sweep, 1)
assert abs(intercept / -V_N - 1) < 1e-3

# A dc offset: direct heating by the complete current
offset = 0.1 * I0
current = offset + I0 * np.sin(phase)
v_offset = current * R0 * (1 + alpha * 2 * Theta * (current / I0)**2)
want_offset = -3 * alpha * Theta * R0 * offset
assert abs(harmonic(v_offset, 2)[1] - want_offset) < 1e-13

# Sizes of effects outside the main model
small_offset = 1e-6
offset_second = abs(3 * alpha * Theta * R0 * small_offset)
ox_lag = 4 * pi * freq * c_ox * d_ox**2 / k_ox
si_wave = np.sqrt(4 * pi * freq * c_si / k_si)
si_lag = power * si_wave / (2 * pi * k_si) / Theta
interface_rise = flux * 1e-8
oersted = mu_0 * j0 * t_pt / 2
R_planar = 0.05
planar_second = I0 * R_planar * np.sin(tilt) * oersted / B_hold
seebeck = 10e-6
peltier_rise = seebeck * 300 * I0 / (2 * pi * k_si * length / 2)
peltier_bar = abs(V0 * alpha) * peltier_rise / 2


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


print("Rough typical inputs, Pt on Co Hall bar; peak amplitudes")
print(f"Current {I0*1e3:g} mA, frequency {freq:g} Hz")
print(f"Width {width*1e6:g} um, length {length*1e6:g} um")
print(f"Co {t_co*1e9:g} nm, Pt {t_pt*1e9:g} nm, oxide {d_ox*1e9:g} nm")
print(f"Resistivity {rho*1e8:g} uOhm cm")
print(f"Conductivity film {k_film:g}, oxide {k_ox:g}, Si {k_si:g} W/(m K)")
print(f"Anomalous Hall R_A {R_A:g} Ohm, tilt {np.degrees(tilt):.0f} deg")
print(f"Slopes per K: Hall {alpha:g}, film resistance {film_slope:g}")
print(f"Nernst coefficient {S_N*1e6:g} uV/K")
print(f"Torque field {B_DL*1e3:g} mT, holding field {B_hold:g} T")
show("Current density amplitude", j0, "A/m^2")
show("Mean heating density", heat_density, "W/m^3")
show("Mean heat flux", flux / 1e6, "MW/m^2")
show("Mean heating power", power * 1e3, "mW")
show("Mean oxide temperature rise", rise_ox, "K")
show("Mean silicon temperature rise", rise_si, "K")
show("Theta, total mean rise", Theta, "K")
show("Mean gradient in Co", gradient / 1e6, "K/um")
show("Gradient from layered grid", gradient_grid / 1e6, "K/um")
show("Shunting factor", shunt)
show("Unheated Hall resistance R0", R0, "Ohm")
show("Unheated first harmonic", V0 * 1e6, "uV")
show("Heating shift of first harmonic", first_shift * 1e6, "uV")
show("Third harmonic a3 from resistance heating", third * 1e6, "uV")
show("Wrong 2w size I0*R0*|alpha|*Theta", abs(V0*alpha*Theta)*1e6, "uV")
show("Nernst dc voltage and 2w amplitude V_N", V_N * 1e6, "uV")
show("Torque 2w amplitude, unheated", torque_second * 1e6, "uV")
show("Heated/unheated torque signal", torque_ratio, digits=6)
show("Complete model b2", full2 * 1e6, "uV")
show("Complete model b2, field reversed", reverse2 * 1e6, "uV")
show("Complete model a3", full3 * 1e6, "uV")
print("b2 at 1, 2, 4 T:", ", ".join(f"{v*1e6:.4f}" for v in sweep), "uV")
show("Field-sweep intercept", intercept * 1e6, "uV")
show("Field-sweep slope", slope_fit * 1e6, "uV T")
print(f"Doubled current: b2 x {ratio2:.4f}, a3 x {ratio3:.4f}")
show("Lag test: 2*w*tau", 2 * w_tau)
print(f"Lag test second harmonic / (I0 R0): {lag_second:.1e}")
print("Nonlinear test harmonics 1-6 / (I0 R0):",
      ", ".join(f"{v:.1e}" for v in nonlinear))
show("Peltier test second harmonic / (I0 R0)", peltier_second)
print("Sizes of neglected effects (rough estimates)")
show("Oxide lag parameter 2*w*tau", ox_lag, digits=2)
show("Silicon lag correction / Theta", si_lag, digits=2)
show("Interface rise for 1e-8 m^2 K/W", interface_rise, "K", 2)
show("Edge spreading scale, oxide/width", d_ox / width, digits=2)
show("Film resistance change at Theta", film_slope * Theta, digits=2)
show("Residual anisotropy 0.05 T / holding field", .05/B_hold, digits=2)
show("Oersted field in Co", oersted * 1e3, "mT", 2)
show("Oersted 2w, planar Hall 0.05 Ohm", planar_second*1e6, "uV", 2)
show("2w from 1 uA dc offset", offset_second * 1e9, "nV", 2)
show("Source 2w distortion equal to V_N", V_N / V0, digits=2)
show("Peltier temperature amplitude", peltier_rise * 1e3, "mK", 2)
show("Peltier 2w estimate", peltier_bar * 1e9, "nV", 2)
show("Contact imbalance equal to V_N at 10 uV/K", V_N/seebeck*1e3, "mK", 2)
print("checks complete")
```

Running it gives:

```
Rough typical inputs, Pt on Co Hall bar; peak amplitudes
Current 3 mA, frequency 100 Hz
Width 5 um, length 50 um
Co 1 nm, Pt 5 nm, oxide 300 nm
Resistivity 30 uOhm cm
Conductivity film 20, oxide 1.4, Si 150 W/(m K)
Anomalous Hall R_A 0.5 Ohm, tilt 60 deg
Slopes per K: Hall -0.001, film resistance 0.001
Nernst coefficient 0.5 uV/K
Torque field 3 mT, holding field 2 T
Current density amplitude: 1e+11 A/m^2
Mean heating density: 1.5e+15 W/m^3
Mean heat flux: 9 MW/m^2
Mean heating power: 2.25 mW
Mean oxide temperature rise: 1.929 K
Mean silicon temperature rise: 0.3816 K
Theta, total mean rise: 2.31 K
Mean gradient in Co: 0.4125 K/um
Gradient from layered grid: 0.4125 K/um
Shunting factor: 0.1667
Unheated Hall resistance R0: 0.25 Ohm
Unheated first harmonic: 750 uV
Heating shift of first harmonic: -2.599 uV
Third harmonic a3 from resistance heating: 0.8663 uV
Wrong 2w size I0*R0*|alpha|*Theta: 1.733 uV
Nernst dc voltage and 2w amplitude V_N: 0.1488 uV
Torque 2w amplitude, unheated: 0.9743 uV
Heated/unheated torque signal: 0.99538
Complete model b2: -1.119 uV
Complete model b2, field reversed: 1.119 uV
Complete model a3: 0.8666 uV
b2 at 1, 2, 4 T: -2.0884, -1.1186, -0.6337 uV
Field-sweep intercept: -0.1488 uV
Field-sweep slope: -1.94 uV T
Doubled current: b2 x 3.9517, a3 x 8.0000
Lag test: 2*w*tau: 1
Lag test second harmonic / (I0 R0): 5.7e-17
Nonlinear test harmonics 1-6 / (I0 R0): 5.0e-01, 2.0e-17, 1.2e-01, 2.2e-17, 9.6e-03, 1.8e-17
Peltier test second harmonic / (I0 R0): 0.02683
Sizes of neglected effects (rough estimates)
Oxide lag parameter 2*w*tau: 0.00013
Silicon lag correction / Theta: 0.0039
Interface rise for 1e-8 m^2 K/W: 0.09 K
Edge spreading scale, oxide/width: 0.06
Film resistance change at Theta: 0.0023
Residual anisotropy 0.05 T / holding field: 0.025
Oersted field in Co: 0.31 mT
Oersted 2w, planar Hall 0.05 Ohm: 0.02 uV
2w from 1 uA dc offset: 1.7 nV
Source 2w distortion equal to V_N: 0.0002
Peltier temperature amplitude: 0.38 mK
Peltier 2w estimate: 0.14 nV
Contact imbalance equal to V_N at 10 uV/K: 15 mK
checks complete
```
